\section*{Quantum efficiency of a two-photon-absorption photodetector}

\section*{Problem}

Light of a single frequency $\nu$ enters a semiconductor waveguide detector of length $L$. Its intensity just inside the input face is $I_0$. The only loss is degenerate two-photon absorption: two photons of the same frequency are absorbed together, and the intensity obeys
\begin{equation}
\frac{dI}{dz}=-\beta I^2 .
\label{eq:loss}
\end{equation}
The intensity is constant in time, the transverse mode is fixed and described by one effective area $S$, and neither face reflects. Every electron--hole pair is collected, without gain. The external quantum efficiency $\eta$ is the number of electrons delivered to the external circuit per incident photon.

\begin{enumerate}
\item[(a)] Show that half the light is absorbed when $\beta I_0L=1$.
\item[(b)] Show that $\eta=1/4$ under the same condition, and find $\eta$ for any $x=\beta I_0L$.
\item[(c)] A Gaussian pulse has a peak intensity that satisfies $\beta I_0L=1$. Is half of its energy absorbed?
\item[(d)] For a silicon waveguide at 1550 nm with $\beta=0.70$ cm/GW, $L=1.0$ cm and $S=1.0\ \mu\mathrm{m}^2$, find the power needed for $x=1$ and the responsivity. Take flat-topped pulses of 1.0 ps at a repetition rate of 10 MHz, and estimate how far neglected effects move $\eta$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The absorbed fraction}

Divide Eq.~\eqref{eq:loss} by $-I^2$. Since $d(1/I)/dz=-(1/I^2)\,dI/dz$, this gives
\begin{equation}
\frac{d}{dz}\left(\frac1I\right)=\beta .
\end{equation}
Integration from $0$ to $z$, with $I(0)=I_0$, gives
\begin{equation}
\frac1{I(z)}=\frac1{I_0}+\beta z,
\qquad
I(z)=\frac{I_0}{1+\beta I_0z}.
\label{eq:profile}
\end{equation}
At the far end the transmitted fraction is $1/(1+x)$, so the absorbed fraction is
\begin{equation}
A=1-\frac1{1+x}=\frac{x}{1+x}.
\label{eq:A}
\end{equation}
For $x=1$ this is $A=1/2$.

The absorption coefficient, $-(1/I)\,dI/dz=\beta I$, falls along the path because the light weakens. Holding it at its input value $\beta I_0$ would give Beer's law and an absorbed fraction $1-e^{-1}=0.632$, which is too large.

\subsection*{(b) Counting pairs}

The photon energy must satisfy
\begin{equation}
h\nu<E_g<2h\nu<2E_g ,
\label{eq:energy}
\end{equation}
where $E_g$ is the band gap. One photon then cannot lift an electron across the gap, two photons together can, and their combined energy is too small for two pairs. Each absorption event therefore removes two photons and creates one pair.

A collected pair counts as one electron in the circuit. In a diode of width $W$ with a uniform field, a charge $q$ that drifts a distance $d$ drives a charge $qd/W$ through the circuit. The electron and the hole move in opposite directions to opposite contacts, so their distances add up to $W$ and the total is $q$.

The power lost per unit volume is $\beta I^2$, by Eq.~\eqref{eq:loss}. Each event takes the energy $2h\nu$, so the pair generation rate per volume is
\begin{equation}
G(z)=\frac{\beta I(z)^2}{2h\nu}.
\label{eq:G}
\end{equation}
The coefficient $\beta$ describes the loss of intensity and so already includes both photons of an event. The 2 in Eq.~\eqref{eq:G} converts lost energy into events.

The number of pairs made per second and per unit cross-section is the integral of $G$ over the length. With Eq.~\eqref{eq:profile},
\begin{align}
\int_0^L G\,dz
&=\frac1{2h\nu}\int_0^L\frac{\beta I_0^2}{(1+\beta I_0z)^2}\,dz
\nonumber\\
&=\frac{I_0}{2h\nu}\left[-\frac1{1+\beta I_0z}\right]_0^L
=\frac{I_0}{2h\nu}\,\frac{x}{1+x}.
\end{align}
The incident photon flux is $I_0/(h\nu)$. Division by it gives
\begin{equation}
\eta=\frac{x}{2(1+x)}=\frac A2 .
\label{eq:eta}
\end{equation}
At $x=1$, $\eta=1/4$. Of four incident photons, on average two leave the detector and two are absorbed, and these two make one pair.

A random simulation illustrates the count. It starts with 400\,000 photons and removes them two at a time, at a rate per unit length proportional to the number of photon pairs still present, scaled so that $x=1$. The absorbed fraction came out as 0.5004 and the number of events per incident photon as 0.2502.

\paragraph{Limits.} For $x\ll1$, Eq.~\eqref{eq:eta} gives $\eta\approx x/2$. The efficiency is then proportional to the intensity, and the photocurrent to its square. At $x=0.1$ the full formula gives $\eta=0.0455$, against 0.05 from the approximation. For $x\gg1$ nearly all the light is absorbed and $\eta$ approaches $1/2$; at $x=10$ it is 0.4545. In this model no length or intensity takes $\eta$ above $1/2$.

\paragraph{Where the pairs are made.} Up to the depth $z$, the number of pairs per incident photon is $\tfrac12[1-1/(1+\beta I_0z)]$. At $x=1$, half of all pairs have been made when this equals $1/8$. Then $1+z/L=4/3$, so $z=L/3$: the first third of the detector supplies half the current.

\subsection*{(c) A Gaussian pulse}

If dispersion is negligible, each instant of the pulse obeys Eq.~\eqref{eq:profile} with its own input intensity. Let this be $I_0e^{-s^2}$, where $s$ is time in units of the pulse width and $\beta I_0L=1$ at the peak. The transmitted fraction of the energy is
\begin{equation}
T=\frac{\displaystyle\int_{-\infty}^{\infty}\frac{e^{-s^2}}{1+e^{-s^2}}\,ds}
{\displaystyle\int_{-\infty}^{\infty}e^{-s^2}\,ds}
=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\frac{e^{-s^2}}{1+e^{-s^2}}\,ds .
\end{equation}
For $s\neq0$ the integrand is the geometric series $e^{-s^2}-e^{-2s^2}+e^{-3s^2}-\dots$. Its terms alternate in sign and decrease, so every partial sum lies between $0$ and $e^{-s^2}$. This integrable bound allows integration term by term. With $\int e^{-ns^2}ds=\sqrt{\pi/n}$,
\begin{equation}
T=1-\frac1{\sqrt2}+\frac1{\sqrt3}-\frac1{\sqrt4}+\dots=0.6049 .
\end{equation}
The absorbed fraction is 0.3951, less than half, and $\eta=0.3951/2=0.1976$. The reason is that $A$ in Eq.~\eqref{eq:A} increases with $x$, and $x$ is below 1 everywhere except at the peak. When the peak value of $x$ is 1, the values $1/2$ and $1/4$ therefore belong to light of constant intensity, or to a pulse with a flat top and short edges.

\subsection*{(d) A silicon waveguide at 1550 nm}

The photon energy is 0.7999 eV and the gap of silicon is about 1.1 eV. Two photons carry 1.5998 eV, which lies between $E_g$ and $2E_g\approx2.2$ eV, so condition~\eqref{eq:energy} holds. The intensity and peak power for $x=1$ are
\begin{align}
I_0&=\frac1{\beta L}=\frac1{(0.70\ \mathrm{cm/GW})(1.0\ \mathrm{cm})}
=1.429\ \mathrm{GW/cm^2},\\
P&=I_0S=(1.429\times10^{9}\ \mathrm{W/cm^2})(10^{-8}\ \mathrm{cm^2})
=14.29\ \mathrm{W}.
\end{align}
A pulse of 1.0 ps carries 14.29 pJ, or $1.115\times10^8$ photons. A quarter of this number, $2.787\times10^7$ electrons, is collected, a charge of 4.465 pC. The responsivity is the current per incident power:
\begin{equation}
R=\frac{\eta q}{h\nu}=\frac{0.25}{0.7999\ \mathrm{V}}=0.3125\ \mathrm{A/W}.
\end{equation}
At 10 MHz the average power is 0.1429 mW and the average current is $0.3125\times0.1429\ \mathrm{mA}\approx45\ \mu$A.

\paragraph{Free carriers.} The pairs themselves absorb light, and this absorption makes no new pairs. At the input face $\beta I_0=1/L$, so the density at the end of the pulse is the number of photons divided by $2SL$:
\begin{equation}
N=\frac{1.115\times10^8}{2(10^{-8}\ \mathrm{cm^2})(1.0\ \mathrm{cm})}
=5.57\times10^{15}\ \mathrm{cm^{-3}} .
\end{equation}
With a rough cross-section $\sigma\approx1.5\times10^{-17}\ \mathrm{cm^2}$, the added absorption coefficient is $\sigma N\approx0.08\ \mathrm{cm^{-1}}$, small beside $\beta I_0=1\ \mathrm{cm^{-1}}$. Continuous light of the same intensity would be different. Carriers that stay for only 14 ps, the time to drift half the width of the diode described below, would reach 14 times this density and absorb about $1.1\ \mathrm{cm^{-1}}$, about as much as the two-photon process at the input. This is a lower estimate: an efficiency of $1/4$ at a continuous 14.29 W would need a current of about 4.5 A, while the circuit described below passes only about 0.10 A. The carriers would pile up, stay longer and absorb more.

\paragraph{Propagation of the pulse.} A fuller model uses the input pulse $I_0\exp(-\ln2\,|2t/\tau|^8)$ with $\tau=1.0$ ps and solves
\begin{equation}
\frac{\partial I}{\partial z}=-\alpha I-\beta I^2-\sigma NI,
\qquad
N(z,t)=\int_{-\infty}^{t}\frac{\beta I^2}{2h\nu}\,dt' ,
\end{equation}
where $t$ is measured in a frame moving with the pulse, with a linear scattering loss of 0.3 dB/cm, that is $\alpha=0.069\ \mathrm{cm^{-1}}$. The last stage also includes the Kerr effect, the index change due to free carriers, and group-velocity dispersion. The effects are added in turn:

\begin{center}
\begin{tabular}{lcc}
Effects included & Total loss & $\eta$\\
\hline
finite pulse edges & 0.472 & 0.236\\
and linear loss & 0.500 & 0.226\\
and free-carrier absorption & 0.506 & 0.223\\
and index changes, dispersion & 0.499 & 0.219
\end{tabular}
\end{center}

With everything included, $\eta$ is 12\% below the ideal $1/4$. The total loss is still close to one half, but this is a coincidence of the chosen numbers. Two-photon absorption takes $2\times0.219=0.438$ of the light, and the remaining 0.061 is lost without making pairs. The index changes alter only the phase of the light; they affect the loss only because dispersion turns phase changes into changes of the pulse shape.

\paragraph{Collection.} Take a diode of width 2.0 $\mu$m at a bias of 5.0 V, in a circuit of 50 $\Omega$. The bias field is $2.5\times10^4$ V/cm, well below a rough breakdown field of $3\times10^5$ V/cm, so gain by impact ionization is not expected. If pairs of density $N$ filled the whole width $W$ at the input, their full separation would leave a charge $qNW$ per unit area at each side. The resulting field is $qNW/\epsilon\approx1.7\times10^5$ V/cm, with $\epsilon\approx12\,\epsilon_0$ for silicon, which is more than the bias supplies. The carriers therefore screen the bias, and extraction is delayed until the circuit has passed the charge. Adding the drift time, at a rough speed of $7\times10^6$ cm/s, to the time needed at the current 5.0 V/50 $\Omega=0.10$ A gives
\begin{equation}
t\approx\frac{2.0\times10^{-4}\ \mathrm{cm}}{7\times10^6\ \mathrm{cm/s}}
+\frac{4.465\ \mathrm{pC}}{0.10\ \mathrm{A}}
\approx 73\ \mathrm{ps}.
\end{equation}
If every pair stayed this long, about 0.7\% would recombine for a carrier lifetime of 10 ns; most pairs leave earlier, so the loss is smaller. The estimate treats all pairs as made at once. Light in fact needs about 120 ps to cross 1 cm of silicon, so the current pulse lasts at least that long. This is an estimate of size, not a device simulation.

\paragraph{Comparison with real devices.} The material and waveguide parameters are rough typical values for silicon rib waveguides. The peak power is far above that of an ordinary communication signal. At a continuous 1 mW in the same guide, $x=10^{-3}/14.29=7\times10^{-5}$ and the two-photon efficiency is only about $3.5\times10^{-5}$; weak one-photon absorption at defects and surfaces, left out here, can then matter. For these short pulses, the absence of reflection matters most among the assumptions examined. An uncoated face of index about 3.5 reflects a fraction of about 0.31 at normal incidence. If the intensity outside is held fixed at the value that gave $x=1$ with a coated face, $x$ falls to about 0.69, and the efficiency per photon arriving from outside becomes
\begin{equation}
0.69\times\frac{0.69}{2(1+0.69)}\approx0.14 ,
\end{equation}
which is more than 40\% below $1/4$. Reflection enters twice: fewer photons get in, and a smaller fraction of them is absorbed. Reflection at the far end is still ignored in this figure. The computed values are collected in the numerical output below.

\section*{Computed values}
\begin{verbatim}
RESULT AT x = beta I0 L = 1
Absorbed fraction, integrated equation: 0.500000
EQE, integrated equation: 0.250000
Absorbed fraction, random simulation: 0.5004
EQE, random simulation: 0.2502
Absorbed fraction if Beer's law were used: 0.6321
Gaussian pulse, peak x = 1: absorbed 0.3951
Gaussian pulse, peak x = 1: EQE 0.1976
x = 0.1: absorbed 0.0909, EQE 0.0455
x = 10: absorbed 0.9091, EQE 0.4545
SILICON WAVEGUIDE EXAMPLE (rough typical inputs)
Wavelength: 1550 nm
Photon energy: 0.7999 eV; gap: 1.12 eV
Two-photon energy: 1.5998 eV
beta: 0.70 cm/GW; length: 1.0 cm
Effective area: 1.0 um^2
Input intensity I0: 1.429 GW/cm^2
Peak power: 14.29 W
Pulse length: 1.0 ps; rate: 10 MHz
Pulse energy: 14.29 pJ
Incident photons per pulse: 1.115e+08
Collected electrons per pulse: 2.787e+07
Charge per pulse: 4.465 pC
Responsivity: 0.3125 A/W
Average power: 0.1429 mW
Average current: 44.65 uA
NEGLECTED EFFECTS (rough typical inputs)
Linear loss: 0.3 dB/cm = 0.0691 /cm
Free-carrier cross-section: 1.45e-17 cm^2
Carrier density at input, pulse end: 5.57e+15 cm^-3
Free-carrier absorption there: 0.0808 /cm
Kerr index: 5.0e-14 cm^2/W; Kerr phase: 2.01 rad
Free-carrier index drop: 6.0e-21 cm^3 x density
Group-velocity dispersion: 1.0 ps^2/m
Finite edges only: loss 0.4723, EQE 0.2361
+ linear loss: loss 0.4997, EQE 0.2259
+ carrier loss: loss 0.5061, EQE 0.2226
+ index, dispersion: loss 0.4988, EQE 0.2189
Diode width: 2.0 um; bias: 5.0 V
Bias field: 2.50e+04 V/cm; breakdown: 3e+05 V/cm
Field scale of separated carriers: 1.72e+05 V/cm
Drift speed: 7e+06 cm/s; circuit: 50 ohm
Extraction time: 73 ps
Carrier lifetime: 10 ns
Fraction recombined, estimate: 0.0073
Uncoated face: index 3.48, reflectance 0.306
EQE with uncoated input face: 0.1420
\end{verbatim}
